# Network oxygen self-diffusion by exchange with dissolved O₂

**Problem.** Silica holds dissolved O₂ at concentration $C$ (molecules per volume) with diffusivity $D$. The molecules exchange atoms with $N_O$ network oxygens per volume, which do not otherwise move. Find the long-time tracer diffusivity $D^*$ of oxygen and its dependence on O₂ pressure and temperature. Evaluate it for a model thermal oxide under $^{18}$O₂.

## Premises and conventions

1. $C$, $D$ and $N_O$ are uniform and constant in time. There is no net oxygen flux and no oxide growth.
2. All isotopic forms of O₂ have the same $D$, solubility and exchange rate.
3. In an exchange, one atom of a molecule swaps with one network oxygen at the same place. Each O₂-bound atom does this at rate $\nu$. The partners are drawn independently from the local mean compositions.
4. $x_m$ and $x_s$ are the $^{18}$O atom fractions in dissolved O₂ and in the network. They depend on depth $z$ and time $t$.

Abbreviations:
$$r=\frac{2C}{N_O},\qquad f=\frac{r}{1+r}=\frac{2C}{N_O+2C}.$$
The factor 2 counts the atoms in a molecule, so $f$ is the fraction of all oxygen atoms that are bound in O₂.

## Step 1: balance equations

There are $2C\nu$ exchanges per volume and time. One of them moves a label into the network with probability $x_m(1-x_s)$, and out of it with probability $x_s(1-x_m)$. The net transfer to the network is therefore
$$2C\nu\,[x_m(1-x_s)-x_s(1-x_m)]=2C\nu\,(x_m-x_s).$$
Labels in O₂ have density $2Cx_m$ and diffuse with $D$, because every isotopic form does. Labels in the network have density $N_Ox_s$. Dividing each balance by its density of oxygen atoms gives
$$\frac{\partial x_m}{\partial t}=D\frac{\partial^2x_m}{\partial z^2}-\nu(x_m-x_s),\qquad
\frac{\partial x_s}{\partial t}=r\nu(x_m-x_s).$$
Thus $r\nu$ is the exchange rate per network oxygen.

## Step 2: decay rates of a Fourier mode

For a mode of wavenumber $q$ let both fractions vary as $e^{-\mu\nu t}$, and put $y=Dq^2/\nu$. A nonzero solution requires
$$\mu^2-\mu(1+r+y)+ry=0
\quad\Longleftrightarrow\quad
y=\mu\left(1+\frac{1}{r-\mu}\right).$$
As $\mu$ runs from 0 to $r$, the right side of the second form rises from 0 to infinity. Hence each $y>0$ has one root $\mu_s$ with $0<\mu_s<r$. The two roots sum to $1+r+y$, so the other is $\mu_f=1+r+y-\mu_s>1$.

For small $y$, expand $1/(r-\mu)=1/r+\mu/r^2+\dots$ and solve for $\mu$:
$$\mu_s=fy-f(1-f)^2y^2+O(y^3).$$
In terms of $q$, the slow decay rate is
$$\nu\mu_s=fDq^2\left[1-(1-f)^2\frac{Dq^2}{\nu}+\dots\right].$$

## Step 3: the long-time limit

Start with $x_m=x_s$, both of unit amplitude. Then $\partial x_s/\partial t=0$ at $t=0$, and these two conditions fix the network amplitude:
$$B(q,t)=\frac{\mu_f e^{-\mu_s\nu t}-\mu_s e^{-\mu_f\nu t}}{\mu_f-\mu_s}.$$
Set $q=k/\sqrt{fDt}$ and let $t\to\infty$ at fixed $k$. Then $y\to0$, $\mu_s\nu t\to k^2$, $\mu_s/\mu_f\to0$, and the fast exponential vanishes. Therefore
$$B\to e^{-k^2}=e^{-fDq^2t}.$$
This is the decay of a mode under the diffusion equation with diffusivity $fD$. The O₂ amplitude has the same limit, since $x_m-x_s=(\partial x_s/\partial t)/(r\nu)$ tends to zero. Hence

$$\boxed{D^*=fD=\frac{2CD}{N_O+2C}}$$

For $2C\ll N_O$ this becomes $D^*\simeq 2CD/N_O$. The simplified form exceeds the full one by the relative amount $r$.

The exchange rate $\nu$ has dropped out, but it sets the time needed. At $q=1/\sqrt{D^*t}$ the relative correction from Step 2 has magnitude
$$\delta=\frac{(1-f)^2D}{\nu D^*t}=\frac{1-f}{r\nu t},$$
where $f=r(1-f)$ was used. The long-time condition is $r\nu t\gg1$: each network oxygen has on average been exchanged many times.

## Step 4: pressure and temperature

Let Henry's law hold, $C=Sp$, with
$$S=S_0e^{-H/k_BT},\qquad D=D_0e^{-E/k_BT}.$$
Here $p$ is the O₂ pressure, $H$ the solution enthalpy and $E$ the migration energy. $S_0$, $D_0$, $H$, $E$ and $N_O$ are independent of temperature. Differentiating $\ln D^*=\ln(2SpD)-\ln(N_O+2Sp)$ gives
$$\frac{\partial\ln D^*}{\partial\ln p}=1-f,\qquad
-\frac{\partial\ln D^*}{\partial(1/k_BT)}\bigg|_p=E+(1-f)H.$$
In the dilute limit $f\to0$, $D^*$ is proportional to $p$ and has activation energy $E+H$. This is the activation energy of the permeability $P=DS$, and $D^*\simeq2pP/N_O$.

## Step 5: profile under $^{18}$O₂

An unlabelled oxide fills $z>0$, already holds unlabelled O₂ at concentration $C$, and meets pure $^{18}$O₂ at $t=0$ without a change of pressure. The gas fixes $x_m=1$ at $z=0$.

The deviations $x_m-1$ and $x_s-1$ start at $-1$. Extend them to $z<0$ as odd functions. The equations keep them odd, so the surface condition on $x_m$ is met. With $\operatorname{sgn}z=(2/\pi)\int_0^\infty \sin(qz)\,dq/q$, the network fraction is
$$x_s(z,t)=1-\frac{2}{\pi}\int_0^\infty\frac{\sin qz}{q}\,B(q,t)\,dq.$$
Inserting the long-time form of $B$ gives
$$x_s=\operatorname{erfc}\!\left(\frac{z}{2\sqrt{D^*t}}\right).$$
The network is half exchanged at depth $z_{1/2}=2u\sqrt{D^*t}$, where $\operatorname{erfc}u=1/2$.

## Numerical illustration

The conditions are 1100 °C, an $^{18}$O₂ pressure of 0.1 atm and an exposure of 3600 s. The oxide is a model system, and all its parameters are assumed:

| Assumed parameter | Value |
|---|---|
| $N_O$ | 4.4 × 10²² cm⁻³ |
| $S_0$ | 10¹⁶ cm⁻³ atm⁻¹ |
| $H$ | −0.2 eV |
| $D_0$ | 5 × 10⁻⁴ cm² s⁻¹ |
| $E$ | 1.2 eV |
| $\nu$ | 10⁶ s⁻¹ |

With $T=$ (1100 + 273.15) K = 1373.15 K the steps are:

- **Dissolved O₂:** $C=Sp=$ 5.42 × 10¹⁵ cm⁻³.
- **Molecular diffusivity:** $D=$ 1.97 × 10⁻⁸ cm² s⁻¹.
- **Ratio of O₂-bound to network atoms:** $r=2C/N_O=$ 2.46 × 10⁻⁷.
- **Tracer diffusivity:** $D^*=2CD/(N_O+2C)=$ 4.86 × 10⁻¹⁵ cm² s⁻¹.
- **Activation energy in the dilute limit:** $E+H=$ 1 eV.
- **Long-time test:** $r\nu t=$ 887, so $\delta=$ 0.00113.
- **Half-exchange depth:** with $u=$ 0.4769, $z_{1/2}=$ 39.9 nm.

As a check, the integral of Step 5 with the full amplitude $B(q,t)$ gives $x_s=$ 0.4997 at this depth, against $1/2$ from the diffusion profile. For this model oxide, $^{18}$O₂ therefore produces a network tracer diffusivity of **4.86 × 10⁻¹⁵ cm² s⁻¹**.